# Continuous cellular automaton for silicon etching: calibration and orientation error: a program that tests the result

```python
"""Continuous cellular automaton (CCA) for wet etching of silicon.

Result under test: a planar front with unit normal n recedes at the speed
    v(n) = sum over site classes k of r_k * l_k(n, x),
r_k = mass-loss rate of class k (1/min), l_k = distance the front recedes
while an atom sits in class k, x = offset between the two sublattices, fixed
by demanding the same v from both. Atoms have mass 1 and vanish at mass 0.
Site class: n1 = bonds left, n2 = second neighbours left.
Lattice vectors are integers in units of a quarter lattice constant.
The formula is compared with direct event-driven runs of the automaton; the
rates are calibrated to assumed round facet speeds on the scale of KOH, and the
remaining error is measured against a chosen piecewise reference law.
"""
from heapq import heapify, heappop, heappush
from itertools import product
import numpy as np
from scipy import constants
from scipy.optimize import brentq, least_squares

A0 = constants.physical_constants["lattice parameter of silicon"][0] * 1e9  # nm
BONDS = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]  # sublattice A
SECOND = [v for v in product((-2, 0, 2), repeat=3) if sum(map(abs, v)) == 4]
BOND_ARRAY, SECOND_ARRAY = np.array(BONDS), np.array(SECOND)
NAMES = ["a (3,>=9)", "b (3,8)", "c (3,<=7)", "d (2,>=8)",
         "e (2,7)", "g (2,<=6)", "f (<=1)"]


def site_class(n1, n2):
    if n1 == 4:
        return 7                                   # buried, rate zero
    if n1 == 3:
        return 0 if n2 >= 9 else (1 if n2 == 8 else 2)
    if n1 == 2:
        return 3 if n2 >= 8 else (4 if n2 == 7 else 5)
    return 6


CLASS = np.array([[site_class(i, j) for j in range(13)] for i in range(5)])


# ---------- speed formula ----------
def exposure_lengths(bond_heights, second_heights):
    """Recession distance spent in each class before the atom vanishes."""
    top = bond_heights.max()
    if top <= 0:
        return np.zeros(8)
    y = np.concatenate(([0.0, top], bond_heights, second_heights))
    y = np.sort(np.clip(y, 0.0, top))
    mid = 0.5 * (y[1:] + y[:-1])[:, None]
    n1 = (bond_heights <= mid).sum(axis=1)
    n2 = (second_heights <= mid).sum(axis=1)
    return np.bincount(CLASS[n1, n2], weights=np.diff(y), minlength=8)


def wave(direction, rates):
    """Speed (nm/min), sublattice offset and exposure lengths (a0/4)."""
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    h1, h2 = BOND_ARRAY @ n, SECOND_ARRAY @ n

    def balance(x):
        return rates @ (exposure_lengths(h1 - x, h2)
                        - exposure_lengths(-h1 + x, h2))
    x = brentq(balance, -4.0, 4.0, xtol=1e-13)
    lengths = exposure_lengths(h1 - x, h2)
    return A0 / 4 * (rates @ lengths), x, lengths


def speed(direction, rates):
    return wave(direction, rates)[0]


# ---------- the automaton itself, on a periodic slab ----------
class Slab:
    def __init__(self, hkl, repeats, depth):
        h, k, l = hkl
        flat = [v for v in product(range(-8, 9, 2), repeat=3)
                if any(v) and sum(v) % 4 == 0
                and v[0] * h + v[1] * k + v[2] * l == 0]
        flat.sort(key=lambda v: v[0]**2 + v[1]**2 + v[2]**2)
        u1 = flat[0]
        u2 = next(v for v in flat if np.any(np.cross(u1, v)))
        p1, p2 = repeats * np.array(u1), repeats * np.array(u2)
        normal = np.array(hkl)
        c1, c2 = np.cross(p2, normal), np.cross(normal, p1)
        det = int(p1 @ c1)
        c1, c2 = [int(c) for c in c1], [int(c) for c in c2]
        p1, p2 = [int(c) for c in p1], [int(c) for c in p2]

        def wrap(x, y, z):
            i = (x * c1[0] + y * c1[1] + z * c1[2]) // det
            j = (x * c2[0] + y * c2[1] + z * c2[2]) // det
            return (x - i * p1[0] - j * p2[0], y - i * p1[1] - j * p2[1],
                    z - i * p1[2] - j * p2[2])

        index, sites = {(0, 0, 0): 0}, [(0, 0, 0)]
        self.n1, self.n2, self.bonds, self.seconds = [], [], [], []
        for x, y, z in sites:                      # list grows while scanned
            sign = 1 if x % 2 == 0 else -1
            for offsets, s, counts, links in (
                    (BONDS, sign, self.n1, self.bonds),
                    (SECOND, 1, self.n2, self.seconds)):
                present, linked = 0, []
                for dx, dy, dz in offsets:
                    px, py, pz = x + s * dx, y + s * dy, z + s * dz
                    height = h * px + k * py + l * pz
                    if height > 0:
                        continue                   # outside the crystal
                    present += 1
                    if height <= -depth:
                        continue                   # permanent substrate
                    key = wrap(px, py, pz)
                    j = index.get(key)
                    if j is None:
                        j = index[key] = len(sites)
                        sites.append(key)
                    linked.append(j)
                counts.append(present)
                links.append(linked)
        self.depths = -(np.array(sites) @ normal)
        self.size = len(sites)
        self.norm = float(np.linalg.norm(normal))
        self.first = 4 * int(0.35 * depth / 4)
        self.last = 4 * int(0.80 * depth / 4)
        self.width = 4 * max(1, int(0.05 * depth / 4))

    def front_speed(self, times):
        """Speed from mean removal times in two equal windows of depth."""
        def window_mean(start):
            inside = (self.depths >= start) & (self.depths < start + self.width)
            return times[inside].mean()
        distance = (self.last - self.first) / self.norm * A0 / 4
        return distance / (window_mean(self.last) - window_mean(self.first))


def rate_lookup(rates):
    return [[float(rates[CLASS[i, j]]) for j in range(13)] for i in range(5)]


def etch(slab, rates, masses):
    """Exact event-driven automaton; returns all removal times."""
    table = rate_lookup(rates)
    n1, n2, mass = slab.n1[:], slab.n2[:], [float(m) for m in masses]
    rate = [table[i][j] for i, j in zip(n1, n2)]
    last, version = [0.0] * slab.size, [0] * slab.size
    alive, times = [True] * slab.size, np.full(slab.size, np.nan)
    heap = [(mass[i] / rate[i], i, 0) for i in range(slab.size) if rate[i] > 0]
    heapify(heap)
    while heap:
        t, i, stamp = heappop(heap)
        if not alive[i] or stamp != version[i]:
            continue
        alive[i] = False
        times[i] = t
        for j in slab.bonds[i]:
            n1[j] -= 1
        for j in slab.seconds[i]:
            n2[j] -= 1
        for j in slab.bonds[i] + slab.seconds[i]:
            if alive[j]:
                new = table[n1[j]][n2[j]]
                if new != rate[j]:
                    mass[j] -= rate[j] * (t - last[j])
                    last[j], rate[j] = t, new
                    version[j] += 1
                    if new > 0:
                        heappush(heap, (t + max(mass[j], 0.0) / new,
                                        j, version[j]))
    return times


def gillespie(slab, rates, rng):
    """Direct kinetic Monte Carlo with the same rates, for comparison."""
    table = rate_lookup(rates)
    n1, n2 = slab.n1[:], slab.n2[:]
    rate = np.array([table[i][j] for i, j in zip(n1, n2)])
    alive, times, t = [True] * slab.size, np.zeros(slab.size), 0.0
    for _ in range(slab.size):
        cumulative = np.cumsum(rate)
        t += rng.exponential() / cumulative[-1]
        i = int(np.searchsorted(cumulative, rng.random() * cumulative[-1],
                                side="right"))
        alive[i], rate[i], times[i] = False, 0.0, t
        for j in slab.bonds[i]:
            n1[j] -= 1
        for j in slab.seconds[i]:
            n2[j] -= 1
        for j in slab.bonds[i] + slab.seconds[i]:
            if alive[j]:
                rate[j] = table[n1[j]][n2[j]]
    return times


# ---------- assumed facet speeds, nm/min (rough scale of KOH etching) ----------
TARGET = {(1, 0, 0): 600.0, (3, 1, 0): 1000.0, (2, 1, 0): 1000.0,
          (1, 1, 0): 1100.0, (3, 3, 1): 800.0, (2, 2, 1): 600.0,
          (1, 1, 1): 6.0, (2, 1, 1): 900.0, (3, 1, 1): 1000.0}
FACETS = list(TARGET)
FITTED = [f for f in FACETS if f not in ((1, 0, 0), (1, 1, 0), (1, 1, 1))]
FAST_RATIO = 20.0                                  # assumed r_f / r_c


def rate_table(parameters, fast_ratio=FAST_RATIO):
    """Three facets inverted directly; free: ln b, ln e and ln(g/e)."""
    d = 4 * TARGET[1, 0, 0] / A0
    c = 2 * np.sqrt(2) * TARGET[1, 1, 0] / A0
    f = fast_ratio * c
    a = 1 / (A0 / np.sqrt(3) / TARGET[1, 1, 1] - 1 / f)
    b, e = np.exp(parameters[0]), np.exp(parameters[1])
    g = e * np.exp(parameters[2]) if len(parameters) == 3 else e
    return np.array([a, b, c, d, e, g, f, 0.0])


def misfit(parameters):
    rates = rate_table(parameters)
    return np.array([speed(f, rates) / TARGET[f] - 1 for f in FITTED])


a, _, c, d, _, _, f, _ = rate_table([0.0, 0.0])
low = [np.log(a), np.log(max(c, d)), 0.0]
high = [np.log(min(c, d)), np.log(f / 4), np.log(3.0)]
start = [0.5 * np.log(a * d), np.log(1.5 * c), 0.2]
fits = {}
for count in (2, 3):
    fits[count] = least_squares(misfit, start[:count],
                                bounds=(low[:count], high[:count]),
                                xtol=1e-12, ftol=1e-12, gtol=1e-12)
best = fits[3].x
rates = rate_table(best)
a, b, c, d, e, g, f, _ = rates
for position in range(3):                          # the fit is a minimum
    for shift in (-0.05, 0.05):
        moved = best.copy()
        moved[position] += shift
        assert np.sum(misfit(moved)**2) > np.sum(misfit(best)**2)

# rates never rise when a neighbour is added
full = rates[CLASS]
assert np.all(np.diff(full, axis=0) <= 0) and np.all(np.diff(full, axis=1) <= 0)

# the sublattice balance falls with the offset, so the speed is unique
for direction in ((3, 1, 1), (3, 2, 1), (1.0, 0.83, 0.37)):
    n = np.array(direction) / np.linalg.norm(direction)
    h1, h2 = BOND_ARRAY @ n, SECOND_ARRAY @ n
    values = [rates @ (exposure_lengths(h1 - x, h2)
                       - exposure_lengths(-h1 + x, h2))
              for x in np.linspace(-4, 4, 81)]
    assert np.all(np.diff(values) <= 1e-8 * f)

# cubic symmetry
for turned in ((-3, 2, 1), (1, -2, -3), (-2, -1, -3)):
    assert abs(speed(turned, rates) / speed((3, 2, 1), rates) - 1) < 1e-8

# direct automaton runs against the speed formula
HELD_OUT = [(3, 2, 1), (5, 3, 1)]
automaton = {}
for facet in FACETS + HELD_OUT:
    slab = Slab(facet, 1, 3000)
    automaton[facet] = slab.front_speed(etch(slab, rates, np.ones(slab.size)))
    # finite depth leaves at most a few lattice planes in over a thousand
    assert abs(automaton[facet] / speed(facet, rates) - 1) < 3e-3, facet

# closed forms against the direct runs
closed = {(1, 0, 0): A0 * d / 4, (1, 1, 0): A0 * c / (2 * np.sqrt(2)),
          (1, 1, 1): A0 / np.sqrt(3) / (1 / a + 1 / f),
          (3, 1, 0): A0 * (g + b) / (2 * np.sqrt(10)),
          (2, 1, 0): A0 * (g + c + a) / (4 * np.sqrt(5))}
for facet, value in closed.items():
    assert abs(automaton[facet] / value - 1) < 3e-3, facet

# speeds that the free rates cannot move
locked_ratio = 2 * np.sqrt(6 / 11)
for factor in (1.0, 1.5, 3.0):
    other = rates.copy()
    other[1], other[4], other[5] = a, factor * c, factor * 1.2 * c
    for facet in ((3, 3, 1), (2, 2, 1)):
        assert abs(speed(facet, other) / speed(facet, rates) - 1) < 1e-8
    ratio = speed((3, 1, 1), other) / speed((2, 1, 1), other)
    assert abs(ratio / locked_ratio - 1) < 0.01    # slow class a is not zero

# a rough start: removal times stay between those of two shifted flat starts
rng = np.random.default_rng(7)
slab = Slab((3, 1, 1), 4, 1200)
rough_depth = 12
masses = np.where(slab.depths < rough_depth, rng.random(slab.size), 1.0)
rough_deviation = (speed((3, 1, 1), rates)
                   * 1 / slab.front_speed(etch(slab, rates, masses)) - 1)
rough_bound = rough_depth / (slab.last - slab.first)
assert abs(rough_deviation) < rough_bound + 3e-3

# exponential masses reproduce direct kinetic Monte Carlo
slab = Slab((1, 0, 0), 4, 24)
clock = [etch(slab, rates, rng.exponential(size=slab.size)).mean()
         for _ in range(24)]
direct = [gillespie(slab, rates, rng).mean() for _ in range(24)]
error = np.sqrt((np.var(clock, ddof=1) + np.var(direct, ddof=1)) / 24)
kmc_sigma = abs(np.mean(clock) - np.mean(direct)) / error
assert kmc_sigma < 4.5
kmc_ratio = {}
for facet in ((1, 0, 0), (1, 1, 0), (1, 1, 1)):
    slab = Slab(facet, 8, 80)
    random_times = etch(slab, rates, rng.exponential(size=slab.size))
    kmc_ratio[facet] = slab.front_speed(random_times) / speed(facet, rates)

# ---------- reference law and error over all orientations ----------
UNIT = np.array([np.array(q) / np.linalg.norm(q) for q in FACETS])
MAIN = [(0, 1, 8), (1, 2, 8), (2, 7, 8), (2, 3, 4), (2, 4, 7), (4, 5, 7),
        (5, 6, 7)]
OTHER = [(0, 1, 8), (1, 7, 8), (1, 2, 7), (2, 3, 7), (3, 4, 7), (4, 5, 7),
         (5, 6, 7)]
INVERSE = {t: np.linalg.inv(UNIT[list(t)]) for t in set(MAIN + OTHER)}


def interpolate(n, node_values, triangles):
    """v = c.n with c fixed by the three facets around n."""
    for t in triangles:
        share = n @ INVERSE[t]
        if share.min() > -1e-10:
            return share @ node_values[list(t)]
    raise ValueError("direction outside the fundamental triangle")


target_values = np.array([TARGET[q] for q in FACETS])
model_values = np.array([speed(q, rates) for q in FACETS])
N = 24
weights, rows, normals, offsets = [], [], [], []
for i, j in product(range(N), repeat=2):
    u = (i + 0.5) / N
    w = u * (j + 0.5) / N
    weights.append(u / (1 + u * u + w * w)**1.5 / N**2)
    n = np.array([1.0, u, w]) / np.sqrt(1 + u * u + w * w)
    v, x, _ = wave(n, rates)
    reference = interpolate(n, target_values, MAIN)
    carried = interpolate(n, model_values - target_values, MAIN)
    shape = v - interpolate(n, model_values, MAIN)
    second_reference = interpolate(n, target_values, OTHER)
    rows.append((v - reference, carried, shape, second_reference - reference,
                 reference))
    normals.append(n)
    offsets.append(abs(x) * A0 / 4)
weights, rows = np.array(weights), np.array(rows)
assert abs(weights.sum() / (4 * np.pi / 48) - 1) < 1e-3
assert np.allclose(rows[:, 0], rows[:, 1] + rows[:, 2], atol=1e-6)
weights /= weights.sum()
rms = np.sqrt(weights @ rows**2)
mean_error, mean_reference = weights @ rows[:, 0], weights @ rows[:, 4]
worst = int(np.argmax(np.abs(rows[:, 0])))

# ---------- influence of the assumed rate and of neglected effects ----------
double_fast = rate_table(best, 2 * FAST_RATIO)
fast_change = max(abs(speed(q, double_fast) / speed(q, rates) - 1)
                  for q in FACETS + HELD_OUT)
miscut = np.radians(0.5)
axis = np.ones(3) / np.sqrt(3)
tilted = []
for side in ((1, 1, -2), (2, -1, -1)):             # towards (110) and (100)
    s = np.array(side) / np.sqrt(6)
    tilted.append(speed(np.cos(miscut) * axis + np.sin(miscut) * s, rates))
assert min(tilted) > TARGET[1, 1, 1]
temperature, activation = 343.0, 0.6               # K, eV (rough)
per_kelvin = activation * constants.e / (constants.k * temperature**2)
diffusion, hydroxide, layer = 3e-9, 1e4, 1e-4      # m2/s, mol/m3, m (rough)
silicon = 8 / (A0 * 1e-9)**3 / constants.N_A       # mol/m3
flux = 2 * silicon * TARGET[1, 1, 0] * 1e-9 / 60   # two hydroxide per atom
depletion = flux * layer / (diffusion * hydroxide)

# ---------- output ----------
print(f"lattice constant a0 = {A0:.5f} nm")
print(f"assumed ratio r_f/r_c = {FAST_RATIO:.0f}")
for name, value in zip(NAMES, rates):
    print(f"site rate {name}: {value:.1f} 1/min")
print("facet: target, formula, direct run (nm/min), misfit (%)")
for q, v in zip(FACETS, model_values):
    print(f"{q}: {TARGET[q]:.0f}, {v:.2f}, {automaton[q]:.2f}, "
          f"{100 * (v / TARGET[q] - 1):+.1f}")
print("held-out: reference, formula, direct run (nm/min), error (%)")
for q in HELD_OUT:
    n = np.array(q) / np.linalg.norm(q)
    ref, v = interpolate(n, target_values, MAIN), speed(q, rates)
    print(f"{q}: {ref:.1f}, {v:.1f}, {automaton[q]:.1f}, "
          f"{100 * (v / ref - 1):+.1f}")
for count in (2, 3):
    value = 100 * np.sqrt(np.mean(fits[count].fun**2))
    print(f"rms misfit, 6 fitted facets, {count} free rates: {value:.2f} %")
_, x311, len311 = wave((3, 1, 1), rates)
print(f"(311) sublattice offset x = {x311 * A0 / 4:.4f} nm")
print("(311) A-atom lengths a, c, e = "
      + ", ".join(f"{len311[k] * A0 / 4:.4f}" for k in (0, 2, 4)) + " nm")
print(f"(311)/(211) speed ratio: model "
      f"{model_values[8] / model_values[7]:.4f}, limit {locked_ratio:.4f}, "
      f"target {target_values[8] / target_values[7]:.4f}")
print(f"mean reference speed = {mean_reference:.1f} nm/min")
print(f"mean error = {mean_error:+.1f} nm/min")
print(f"rms error = {rms[0]:.1f} nm/min")
print(f"rms part carried from facet misfit = {rms[1]:.1f} nm/min")
print(f"rms part between facets = {rms[2]:.1f} nm/min")
print(f"rms change with other triangulation = {rms[3]:.1f} nm/min")
print(f"largest error on map = {rows[worst, 0]:+.1f} nm/min at n = "
      + ", ".join(f"{q:.3f}" for q in normals[worst]))
print(f"reference speed there = {rows[worst, 4]:.1f} nm/min")
print(f"rms front error after 60 min = {60 * rms[0]:.0f} nm")
print(f"largest sublattice offset on map = {max(offsets):.3f} nm")
print(f"rough start (311): deviation {100 * rough_deviation:+.3f} %, "
      f"bound {100 * rough_bound:.2f} %")
print(f"doubling r_f changes speeds by at most {100 * fast_change:.3f} %")
print(f"exponential masses vs Gillespie: {kmc_sigma:.2f} standard errors")
for q, value in kmc_ratio.items():
    print(f"random/deterministic speed {q}, 8x8 cell: {value:.2f}")
print(f"(111) cut 0.5 deg off, to (110), (100): {tilted[0]:.1f}, "
      f"{tilted[1]:.1f} nm/min")
print(f"1 K error at {temperature:.0f} K, {activation} eV: "
      f"{100 * per_kelvin:.1f} % in speed")
print(f"inputs: D {diffusion:.0e} m2/s, OH {hydroxide:.0e} mol/m3, "
      f"layer {layer:.0e} m")
print(f"hydroxide depletion at (110) = {100 * depletion:.2f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
lattice constant a0 = 0.54310 nm
assumed ratio r_f/r_c = 20
site rate a (3,>=9): 19.1 1/min
site rate b (3,8): 924.2 1/min
site rate c (3,<=7): 5728.7 1/min
site rate d (2,>=8): 4419.1 1/min
site rate e (2,7): 9558.4 1/min
site rate g (2,<=6): 10721.0 1/min
site rate f (<=1): 114574.0 1/min
facet: target, formula, direct run (nm/min), misfit (%)
(1, 0, 0): 600, 600.00, 600.00, +0.0
(3, 1, 0): 1000, 1000.00, 1000.00, +0.0
(2, 1, 0): 1000, 1000.00, 1000.00, +0.0
(1, 1, 0): 1100, 1100.00, 1100.00, +0.0
(3, 3, 1): 800, 716.16, 716.16, -10.5
(2, 2, 1): 600, 522.01, 522.01, -13.0
(1, 1, 1): 6, 6.00, 6.00, +0.0
(2, 1, 1): 900, 758.48, 758.48, -15.7
(3, 1, 1): 1000, 1118.11, 1118.11, +11.8
held-out: reference, formula, direct run (nm/min), error (%)
(3, 2, 1): 902.7, 649.7, 649.7, -28.0
(5, 3, 1): 948.9, 820.9, 820.9, -13.5
rms misfit, 6 fitted facets, 2 free rates: 10.79 %
rms misfit, 6 fitted facets, 3 free rates: 10.53 %
(311) sublattice offset x = -0.0058 nm
(311) A-atom lengths a, c, e = 0.0468, 0.1170, 0.0468 nm
(311)/(211) speed ratio: model 1.4742, limit 1.4771, target 1.1111
mean reference speed = 861.4 nm/min
mean error = -33.9 nm/min
rms error = 117.4 nm/min
rms part carried from facet misfit = 67.0 nm/min
rms part between facets = 63.3 nm/min
rms change with other triangulation = 46.3 nm/min
largest error on map = -316.7 nm/min at n = 0.761, 0.555, 0.335
reference speed there = 839.8 nm/min
rms front error after 60 min = 7044 nm
largest sublattice offset on map = 0.076 nm
rough start (311): deviation -0.000 %, bound 2.22 %
doubling r_f changes speeds by at most 0.000 %
exponential masses vs Gillespie: 0.21 standard errors
random/deterministic speed (1, 0, 0), 8x8 cell: 2.00
random/deterministic speed (1, 1, 0), 8x8 cell: 1.09
random/deterministic speed (1, 1, 1), 8x8 cell: 41.69
(111) cut 0.5 deg off, to (110), (100): 22.6, 24.0 nm/min
1 K error at 343 K, 0.6 eV: 5.9 % in speed
inputs: D 3e-09 m2/s, OH 1e+04 mol/m3, layer 1e-04 m
hydroxide depletion at (110) = 1.01 %
ALL CHECKS PASSED
```
